**Intensity-weighted radii of a lognormal island population**

For islands of one shape, with number-median radius $R_m$ and standard deviation $s$ of $\ln R$, forward scattering weights each island by $R^6$ and gives the weighted median $R_m e^{6s^2}$. The program asserts this by integrating the weighted number density for several widths and powers, and it checks that the logarithmic width is unchanged. It also compares the island form factor with radial quadrature, and the equivalent radius $R_m e^{7s^2}$ with the initial slope of the averaged intensity. Simulated films test the addition of intensities for random positions and the low-density formula for islands whose centres stay at least 20 nm apart, whatever their radii. For $R_m=10$ nm and $s=0.2$, the output shows a weighted median of 12.71 nm, 27 percent above the number median, and a slope radius of 13.23 nm. The remaining lines size departures from the ideal weighting; the largest listed change in the weighted median, 7.7 percent, comes from an aspect ratio that doubles above 12 nm.

## Check in Python

```python
"""Result under test: islands with a lognormal number distribution of radius
(number median R_MED, standard deviation S of ln R), weighted by R**6 as in
forward small-angle scattering, have the weighted median R_MED*exp(6*S**2).
For S = 0.2 this is about 27 percent above the number median.
Lengths are in nm, scattering vectors in 1/nm. ASPECT = height/radius.
The islands are half-ellipsoids; common contrast factors are set to one.
"""
import numpy as np
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.special import j0, j1, spherical_jn
from scipy.stats import gamma, norm

R_MED = 10.0
S = 0.2
ASPECT = 0.2
DENSITY_CM2 = 1.0e10
DENSITY = DENSITY_CM2 * 1.0e-14       # islands per nm^2
EXCLUSION = 2.0 * R_MED               # centre-to-centre exclusion, nm


def lognormal_density(radius, s=S):
    u = np.log(radius / R_MED)
    return np.exp(-u**2 / (2*s**2)) / (radius*s*np.sqrt(2*np.pi))


def radius_grid(s=S, points=20001):
    return R_MED * np.exp(np.linspace(-9*s, 12*s, points))


def weighted_quantile(weight, fraction=0.5, s=S, points=20001, density=None):
    """Quantile found by integrating the weighted number density over R."""
    radius = radius_grid(s, points)
    number = lognormal_density(radius, s) if density is None else density(radius)
    total = cumulative_trapezoid(number*weight(radius), radius, initial=0.0)
    return float(np.interp(fraction*total[-1], total, radius))


def number_average(values, radius):
    return trapezoid(lognormal_density(radius)*values, radius)


def amplitude(q, radius):
    volume = 2*np.pi*ASPECT*radius**3/3
    if q == 0:
        return volume
    return volume * 3*spherical_jn(1, q*radius)/(q*radius)


def structure_factor(q):
    x = q*EXCLUSION
    return 1 - DENSITY*np.pi*EXCLUSION**2 * 2*j1(x)/x


def sixth(radius):
    return radius**6


# Form factor from the local thickness, with r = R sin(t).
def amplitude_by_quadrature(q, radius):
    def integrand(t):
        return (2*np.pi*ASPECT*radius**3*np.cos(t)**2*np.sin(t)
                * j0(q*radius*np.sin(t)))
    return quad(integrand, 0, np.pi/2, epsabs=1e-10)[0]


for q_test in (0.0, 0.05, 0.2):
    for r_test in (7.0, 14.0):
        direct = amplitude_by_quadrature(q_test, r_test)
        assert abs(direct/amplitude(q_test, r_test) - 1) < 1e-8
forward_ratio = (amplitude_by_quadrature(0, 14.0)
                 / amplitude_by_quadrature(0, 7.0))**2
measured_exponent = np.log2(forward_ratio)
assert abs(measured_exponent - 6) < 1e-8

# Weighted medians and widths from the definition, for several laws.
for s_test in (0.1, 0.2, 0.4):
    for power in (2, 4, 6):
        def power_weight(radius):
            return radius**power
        median = weighted_quantile(power_weight, s=s_test)
        upper = weighted_quantile(power_weight, norm.cdf(1), s=s_test)
        assert abs(median/(R_MED*np.exp(power*s_test**2)) - 1) < 1e-5
        assert abs(np.log(upper/median) - s_test) < 1e-5

weighted_median = weighted_quantile(sixth)
fine_median = weighted_quantile(sixth, points=80001)
assert abs(fine_median - weighted_median) < 1e-4
excess = 100*(weighted_median/R_MED - 1)
assert round(excess) == 27

grid = radius_grid()
number_mean = number_average(grid, grid)
assert abs(number_mean/(R_MED*np.exp(S**2/2)) - 1) < 1e-6
fraction_above = quad(lognormal_density, weighted_median, 100.0,
                      epsabs=1e-11)[0]
assert abs(fraction_above - norm.sf(6*S)) < 1e-5
volume_factor = (weighted_median/R_MED)**3
assert abs(volume_factor/np.exp(18*S**2) - 1) < 1e-4


# Guinier radius from the initial slope of the averaged intensity.
def guinier_radius(repulsion):
    def intensity(q):
        f = amplitude(q, grid)
        value = number_average(f**2, grid)
        if repulsion:
            value += number_average(f, grid)**2*(structure_factor(q) - 1)
        return value
    q_low, q_high = 0.001, 0.003
    slope = (np.log(intensity(q_high)/intensity(q_low))
             / (q_high**2 - q_low**2))
    return np.sqrt(-5*slope)


guinier = guinier_radius(False)
guinier_repelled = guinier_radius(True)
assert abs(guinier/(R_MED*np.exp(7*S**2)) - 1) < 1e-3

# Simulated films: independent positions and mutually excluding positions.
rng = np.random.default_rng(12345)
FILMS, ISLANDS = 2000, 200
box = np.sqrt(ISLANDS/DENSITY)
wave_indices = [(i, j) for i in range(0, 3) for j in range(-2, 3)
                if (i > 0 or j > 0)]


def simulated_intensity(exclusion):
    """Mean intensity divided by the sum of the separate island intensities."""
    position = np.empty((FILMS, ISLANDS, 2))
    for k in range(ISLANDS):
        todo = np.arange(FILMS)
        while todo.size:
            trial = rng.random((todo.size, 2))*box
            position[todo, k] = trial
            if k == 0 or exclusion == 0:
                break
            gap = position[todo, :k] - trial[:, None, :]
            gap -= box*np.rint(gap/box)
            clash = ((gap**2).sum(axis=2) < exclusion**2).any(axis=1)
            todo = todo[clash]
    scatter = np.exp(3*S*rng.standard_normal((FILMS, ISLANDS)))
    mean_square = number_average((grid/R_MED)**6, grid)
    values = []
    for i, j in wave_indices:
        phase = 2*np.pi*(i*position[:, :, 0] + j*position[:, :, 1])/box
        field = (scatter*np.exp(1j*phase)).sum(axis=1)
        values.append(np.mean(np.abs(field)**2)/(ISLANDS*mean_square))
    return float(np.mean(values))


random_ratio = simulated_intensity(0.0)
repelled_ratio = simulated_intensity(EXCLUSION)
coherent_share = (number_average(grid**3, grid)**2
                  / number_average(grid**6, grid))
mean_s = np.mean([structure_factor(2*np.pi*np.hypot(i, j)/box)
                  for i, j in wave_indices])
repelled_formula = 1 + coherent_share*(mean_s - 1)
# Statistical error is below one percent; the low-density law adds about half.
assert abs(random_ratio - 1) < 0.03
assert abs(repelled_ratio - repelled_formula) < 0.03

# Effects left out by the ideal sixth-power weight.
Q_NORMAL = 0.6
R_SHAPE = 12.0
R_CUT = 16.0
MISFIT = 0.04
nodes, node_weights = np.polynomial.legendre.leggauss(40)
nodes, node_weights = (nodes + 1)/2, node_weights/2


def normal_q_weight(radius):
    phase = Q_NORMAL*ASPECT*radius[:, None]*nodes
    integral = (np.exp(1j*phase)*(1 - nodes**2)) @ node_weights
    return np.abs(radius**3*integral)**2


def step_weight(factor):
    return lambda radius: radius**6*np.where(radius > R_SHAPE, factor, 1.0)


mean_cube = number_average(grid**3, grid)
s_zero = 1 - DENSITY*np.pi*EXCLUSION**2


def repulsion_weight(radius):
    return radius**6 + (s_zero - 1)*mean_cube*radius**3


cases = {
    "in-plane q = 0.05 1/nm": lambda r: amplitude(0.05, r)**2,
    "in-plane q = 0.10 1/nm": lambda r: amplitude(0.10, r)**2,
    "normal q = %.1f 1/nm" % Q_NORMAL: normal_q_weight,
    "repulsion of neighbours": repulsion_weight,
    "equal heights (R^4)": lambda r: r**4,
    "aspect ratio doubled above %.0f nm" % R_SHAPE: step_weight(4.0),
    "contrast +%.0f%% above %.0f nm" % (300*MISFIT, R_SHAPE):
        step_weight((1 + 3*MISFIT)**2),
    "no islands above %.0f nm" % R_CUT:
        lambda r: r**6*(r < R_CUT),
}
medians = {name: weighted_quantile(w) for name, w in cases.items()}

shape = 1/(np.exp(S**2) - 1)
gamma_scale = R_MED/gamma.median(shape)
gamma_median = weighted_quantile(
    sixth, density=lambda r: gamma.pdf(r, shape, scale=gamma_scale))
assert abs(gamma_median/gamma.median(shape + 6, scale=gamma_scale) - 1) < 1e-5
medians["gamma law, same relative width"] = gamma_median
largest = max(medians, key=lambda name: abs(medians[name]/weighted_median - 1))
lost_fraction = quad(lognormal_density, R_CUT, 100.0, epsabs=1e-11)[0]

assert medians["in-plane q = 0.10 1/nm"] < medians["in-plane q = 0.05 1/nm"]
assert medians["in-plane q = 0.05 1/nm"] < weighted_median
assert medians["repulsion of neighbours"] > weighted_median

print("INPUTS (rough quantum-dot regime)")
print(f"number median radius: {R_MED:.2f} nm")
print(f"logarithmic width s: {S:.2f} (dimensionless)")
print(f"height/radius: {ASPECT:.2f} (dimensionless)")
print(f"island density: {DENSITY_CM2:.1e} cm^-2")
print(f"exclusion diameter: {EXCLUSION:.1f} nm")
print("MAIN RESULTS")
print(f"forward-intensity exponent: {measured_exponent:.4f} (dimensionless)")
print(f"logarithmic shift 6 s^2: {6*S**2:.4f} (dimensionless)")
print(f"weighted median radius: {weighted_median:.3f} nm")
print(f"excess over number median: {excess:.2f} percent")
print(f"shift on finer grid: {fine_median-weighted_median:.1e} nm")
print(f"number mean radius: {number_mean:.3f} nm")
print(f"excess over number mean: {100*(weighted_median/number_mean-1):.2f} percent")
print(f"islands above weighted median: {100*fraction_above:.2f} percent")
print(f"inferred/true median volume: {volume_factor:.3f} (dimensionless)")
print(f"Guinier equivalent radius: {guinier:.3f} nm")
print(f"Guinier excess: {100*(guinier/R_MED-1):.2f} percent")
for s_other in (0.1, 0.3):
    other = weighted_quantile(sixth, s=s_other)
    print(f"excess for s = {s_other:.1f}: {100*(other/R_MED-1):.2f} percent")
print("SIMULATED INTENSITY / SUM OF ISLAND INTENSITIES (dimensionless)")
print(f"random positions: {random_ratio:.3f}")
print(f"excluding positions: {repelled_ratio:.3f}")
print(f"low-density formula: {repelled_formula:.3f}")
print("NEGLECTED EFFECTS: weighted median, change from ideal R^6 value")
for name, value in medians.items():
    print(f"{name}: {value:.2f} nm, {100*(value/weighted_median-1):+.1f} percent")
print(f"islands lost above {R_CUT:.0f} nm: {100*lost_fraction:.2f} percent")
print(f"low-density S(0): {s_zero:.3f} (dimensionless)")
print(f"Guinier radius with repulsion, leading order in density: {guinier_repelled:.2f} nm")
print(f"largest change in list: {largest}")
print("success")
```

It prints:

```
INPUTS (rough quantum-dot regime)
number median radius: 10.00 nm
logarithmic width s: 0.20 (dimensionless)
height/radius: 0.20 (dimensionless)
island density: 1.0e+10 cm^-2
exclusion diameter: 20.0 nm
MAIN RESULTS
forward-intensity exponent: 6.0000 (dimensionless)
logarithmic shift 6 s^2: 0.2400 (dimensionless)
weighted median radius: 12.712 nm
excess over number median: 27.12 percent
shift on finer grid: -1.9e-07 nm
number mean radius: 10.202 nm
excess over number mean: 24.61 percent
islands above weighted median: 11.51 percent
inferred/true median volume: 2.054 (dimensionless)
Guinier equivalent radius: 13.231 nm
Guinier excess: 32.31 percent
excess for s = 0.1: 6.18 percent
excess for s = 0.3: 71.60 percent
SIMULATED INTENSITY / SUM OF ISLAND INTENSITIES (dimensionless)
random positions: 1.005
excluding positions: 0.918
low-density formula: 0.913
NEGLECTED EFFECTS: weighted median, change from ideal R^6 value
in-plane q = 0.05 1/nm: 12.63 nm, -0.7 percent
in-plane q = 0.10 1/nm: 12.37 nm, -2.7 percent
normal q = 0.6 1/nm: 12.57 nm, -1.2 percent
repulsion of neighbours: 12.85 nm, +1.1 percent
equal heights (R^4): 11.74 nm, -7.7 percent
aspect ratio doubled above 12 nm: 13.69 nm, +7.7 percent
contrast +12% above 12 nm: 12.97 nm, +2.0 percent
no islands above 16 nm: 12.32 nm, -3.1 percent
gamma law, same relative width: 12.48 nm, -1.8 percent
islands lost above 16 nm: 0.94 percent
low-density S(0): 0.874 (dimensionless)
Guinier radius with repulsion, leading order in density: 12.44 nm
largest change in list: aspect ratio doubled above 12 nm
success
```
